# Neutral fraction of an amphoteric dangling bond in equilibrium

## Problem

A silicon atom at an interface with SiO2 has three bonds to its neighbours and one broken bond. The orbital of the broken bond, the dangling bond, can hold zero, one or two electrons. With one electron it is neutral, with none it has charge \(+1\), and with two it has charge \(-1\). Because it can either give up or take up an electron, it is called amphoteric.

Its two levels lie at \(E_1=0.30\) eV and \(E_2=0.80\) eV above the valence edge. The Fermi level at the defect is \(\mu=0.56\) eV above the same edge, and the temperature is 300 K. What fraction of such bonds is neutral in thermal equilibrium, and does it exceed 99.9 percent?

The bonds are taken to be identical and independent of one another, with sharp levels and no magnetic field. The value of \(\mu\) already includes any band bending at the interface. The thermal energy is written \(\tau=k_BT\). In atomic units all energies in the algebra are in hartree, but they enter the final formulas through ratios such as \(\mu/\tau\), so the numbers can be inserted in eV. At 300 K, \(\tau=0.02585\) eV.

## A tempting solution

The orbital has an energy of 0.30 eV, which is below the Fermi level. It has room for one electron of each spin. Each of these two places is filled with the probability given by the Fermi function,

\[
f=\frac{1}{1+e^{-(\mu-E_1)/\tau}} .
\]

Here \((\mu-E_1)/\tau=0.26/0.02585=10.06\), and \(e^{-10.06}=4.29\times10^{-5}\), so that \(f\approx1-4.29\times10^{-5}\). The probability that both places are filled is

\[
f^2\approx 1-2\times4.29\times10^{-5}=1-8.6\times10^{-5}.
\]

By this account about 99.99 percent of the bonds hold two electrons and are negative, and fewer than one in ten thousand are neutral. The level at 0.80 eV lies well above the Fermi level and is left empty, so it seems to play no part.

## Where it fails

The step at fault is the use of the Fermi function for each of the two spin places. It treats the places as independent, as if the second electron could enter at the same energy as the first. But both electrons occupy the same small orbital and repel each other. The second one enters at a higher energy, and that energy is what the level at 0.80 eV describes. The upper level is not another orbital waiting to be filled after the first is full. It is the price of the second electron in the same orbital.

To see this in formulas, let \(E(N)\) be the energy of the bond with \(N\) electrons, where an electron at the valence edge counts as zero energy. Take the empty bond as the reference, \(E(0)=0\). One electron costs the orbital energy, which is \(E_1\). Two electrons cost twice the orbital energy plus a repulsion \(U\):

\[
E(0)=0,\qquad E(1)=E_1,\qquad E(2)=2E_1+U .
\]

The levels are the energies needed to add the electrons one at a time:

\[
E(1)-E(0)=E_1,\qquad E(2)-E(1)=E_1+U=E_2 .
\]

Therefore \(U=E_2-E_1=0.50\) eV. This is an effective repulsion: any lowering of the energy by movement of the atoms when the charge changes is contained in it. The vibrations of the atoms about their rest positions are taken to be the same in all three charge states, so that they do not affect the ratios calculated below. The tempting solution set \(U\) to zero, although \(U\) is about nineteen times the thermal energy.

## The weight of each charge state

Since the places are not independent, the probabilities must be assigned to states of the whole bond. Let the bond exchange energy and electrons with a large reservoir, the silicon crystal. Together they have a fixed energy \(E_t\) and a fixed electron number \(N_t\). Every joint state is equally likely, so the probability of one particular state of the bond is proportional to the number of reservoir states \(\Omega\) that are compatible with it:

\[
P\propto\Omega\big(E_t-E(N),\,N_t-N\big).
\]

The temperature and Fermi level of the reservoir are defined by

\[
\frac{\partial\ln\Omega}{\partial E}=\frac1\tau,\qquad
\frac{\partial\ln\Omega}{\partial N}=-\frac{\mu}{\tau}.
\]

The bond takes up a tiny part of the energy and electrons, so a first-order expansion of \(\ln\Omega\) is sufficient:

\[
\ln\Omega\big(E_t-E(N),N_t-N\big)\approx\ln\Omega(E_t,N_t)-\frac{E(N)}{\tau}+\frac{\mu N}{\tau}.
\]

The first term on the right is the same for every state of the bond and drops out of the ratios. Each state thus has the Gibbs factor

\[
P\propto e^{-[E(N)-\mu N]/\tau}.
\]

It remains to count states. The empty orbital is one state. With one electron there are two, spin up and spin down, and without a magnetic field they have the same energy. With two electrons there is again one, because the spins must be opposite. The weights of the three charge states are therefore

\[
w_+=1,\qquad
w_0=2\,e^{(\mu-E_1)/\tau},\qquad
w_-=e^{(2\mu-E_1-E_2)/\tau},
\]

where \(E(2)=E_1+E_2\) was used in the last one. Each probability is a weight divided by the sum of all three.

These weights also show what the tempting solution had done. Put \(E_2=E_1\) and write \(x=e^{(\mu-E_1)/\tau}\). The weights become \(1\), \(2x\) and \(x^2\), with sum \((1+x)^2\). The probability of two electrons is then \(x^2/(1+x)^2=f^2\), which is the earlier result. It is the correct answer for an orbital without repulsion.

## The neutral fraction

Let \(r\) be the ratio of charged to neutral bonds. Dividing the weights gives

\[
r=\frac{w_++w_-}{w_0}
=\frac{1}{2}e^{-(\mu-E_1)/\tau}
+\frac12 e^{(2\mu-E_1-E_2)/\tau-(\mu-E_1)/\tau}.
\]

In the second exponent \(2\mu-E_1-E_2-\mu+E_1=\mu-E_2\), so

\[
r=\frac12\left[e^{-(\mu-E_1)/\tau}+e^{-(E_2-\mu)/\tau}\right],
\qquad
p_0=\frac{w_0}{w_0+w_++w_-}=\frac{1}{1+r}.
\]

The first term describes bonds that have lost their electron, and the second those that have gained another. Each is suppressed by the energy distance between the Fermi level and the level concerned. The factor \(\tfrac12\) comes from the two spin states of the neutral bond, which favour neutrality.

The distances are \(\mu-E_1=0.26\) eV and \(E_2-\mu=0.24\) eV. Divided by \(\tau\) they are 10.06 and 9.28, and the exponentials are \(4.29\times10^{-5}\) and \(9.29\times10^{-5}\). Hence

\[
r=\tfrac12\,(4.29+9.29)\times10^{-5}=6.79\times10^{-5},
\]

\[
p_0=\frac{1}{1+6.79\times10^{-5}}\approx0.99993 .
\]

About 99.99 percent of the bonds are neutral, and the answer to the question is yes.

The levels are given to 0.01 eV, and this limits how many digits of \(r\) have meaning. A shift of 0.01 eV changes an exponent by \(0.01/0.02585=0.39\), and so changes the exponential by a factor of about 1.5. The charged fraction is best quoted as of the order of one in ten thousand. Shifting each level by up to 0.01 eV moves it between about \(5\times10^{-5}\) and \(1.0\times10^{-4}\), and shifting the Fermi level by as much as well can raise it to \(1.2\times10^{-4}\). The conclusion about 99.9 percent has a factor of about 15 in hand at the stated values, and still about 8 after such shifts.

Of a million bonds, about 21 are positive and 46 negative. The mean charge is thus about \(-2.5\times10^{-5}\) elementary charges per bond. Its sign follows from

\[
\frac{w_-}{w_+}=e^{(2\mu-E_1-E_2)/\tau}=e^{0.02/0.02585}=2.17 .
\]

The Fermi level is slightly above the middle of the two levels, so gaining an electron is slightly easier than losing one. The offset is only 0.01 eV, the last digit of the given levels. The sign holds for the stated values, but it is reversed if both levels lie more than 0.01 eV higher at the same Fermi level.

## A bound that needs no exponentials

The 99.9 percent can be confirmed without a calculator. Let \(d\) be the distance from the Fermi level to the nearer level, here 0.24 eV. The ratio \(r\) is the average of two exponentials, and an average does not exceed the larger of the two. Therefore

\[
1-p_0=\frac{r}{1+r}<r\le e^{-d/\tau}.
\]

For the charged fraction to be below one in a thousand, it is enough that \(e^{d/\tau}>1000\). Since \(e>2.7\) and \(2.7^7\approx1046\), this holds whenever \(d\) is at least \(7\tau\), or about 0.18 eV at 300 K. The distance of 0.24 eV satisfies this condition. The value of the bound is \(9.3\times10^{-5}\), which is an upper limit and not an estimate of the charged fraction.

## How far the Fermi level may move

The two exponentials can be combined by measuring the Fermi level from the midpoint \(\mu_0=(E_1+E_2)/2=0.55\) eV. Since \(E_1=\mu_0-U/2\) and \(E_2=\mu_0+U/2\),

\[
\mu-E_1=\frac U2+(\mu-\mu_0),\qquad
E_2-\mu=\frac U2-(\mu-\mu_0).
\]

Inserting these in \(r\) and taking out the common factor gives

\[
r=e^{-U/2\tau}\,\frac{e^{-(\mu-\mu_0)/\tau}+e^{(\mu-\mu_0)/\tau}}{2}
=e^{-U/2\tau}\cosh\frac{\mu-\mu_0}{\tau}.
\]

The hyperbolic cosine has its minimum, one, at zero. The neutral fraction is therefore greatest at \(\mu=\mu_0\) and falls equally on both sides. At 0.56 eV the Fermi level is so close to the midpoint that the charged fraction is less than a tenth larger than its minimum.

Now require \(p_0>q\), with \(q=0.999\). From \(1+r<1/q\) follows \(r<(1-q)/q\), and hence

\[
\cosh\frac{\mu-\mu_0}{\tau}<e^{U/2\tau}\,\frac{1-q}{q}.
\]

If the right-hand side exceeds one, this is satisfied for

\[
|\mu-\mu_0|<\tau\,\operatorname{arccosh}\!\left(e^{U/2\tau}\,\frac{1-q}{q}\right).
\]

Here \(U/2\tau=9.67\), the right-hand side of the inequality for the cosine is about 15.9, and its inverse hyperbolic cosine is about 3.46. The half-width is \(3.46\times0.02585\approx0.089\) eV. More than 99.9 percent of the bonds are neutral for Fermi levels between 0.461 and 0.639 eV. This window is much narrower than the 0.50 eV between the levels: for Fermi levels outside the window but still between the two levels, most bonds are neutral, but fewer than 99.9 percent of them.

The same result says how much a spread in the levels matters. In a real interface the surroundings differ from site to site. If both levels of a site are displaced together, \(U\) is unchanged and the midpoint moves. With the Fermi level fixed at 0.56 eV, that site remains more than 99.9 percent neutral as long as its midpoint lies within 0.089 eV of the Fermi level. Sites displaced further lower the average, and because \(r\) grows exponentially with the displacement, a small share of such sites can dominate the charged fraction. For a Gaussian spread of the midpoint around 0.55 eV, the average neutral fraction falls below 99.9 percent once the standard deviation exceeds about 0.06 eV, a full width at half maximum of about 0.14 eV, although most sites are then still inside the window. The repulsion can also vary from site to site: with the midpoint at 0.55 eV, a site fails the 99.9 percent condition if \(U\) is below about 0.36 eV. Levels at a real interface appear as peaks of finite width, and the result for sharp levels applies to the whole interface only if that width is well below these values.

## If the levels are defined by equal populations

So far a level has meant a difference of energies. A level may instead be defined as the Fermi level at which two neighbouring charge states are equally populated. The two definitions differ because the neutral state has two spin states. Suppose that the given values, now called \(L_1=0.30\) eV and \(L_2=0.80\) eV, are meant in this second sense.

Equal numbers of positive and neutral bonds at \(\mu=L_1\) require

\[
\frac{w_0}{w_+}=2e^{(L_1-E_1)/\tau}=1
\quad\Rightarrow\quad E_1=L_1+\tau\ln2 .
\]

Equal numbers of neutral and negative bonds at \(\mu=L_2\) require

\[
\frac{w_-}{w_0}=\frac12e^{(L_2-E_2)/\tau}=1
\quad\Rightarrow\quad E_2=L_2-\tau\ln2 .
\]

Both energies move towards the middle, by \(\tau\ln2=0.018\) eV. In the formula for \(r\), each exponential acquires a factor \(e^{\ln2}=2\), which cancels the \(\tfrac12\) in front:

\[
r=e^{-(\mu-L_1)/\tau}+e^{-(L_2-\mu)/\tau}
=(4.29+9.29)\times10^{-5}=1.36\times10^{-4}.
\]

The charged fraction has doubled, but the neutral fraction is still 99.99 percent to two decimals. The window for 99.9 percent shrinks to the range from 0.479 to 0.621 eV and still contains 0.56 eV. The claim holds under either definition.

## The same result from capture and emission

Equilibrium can also be viewed as a balance of electron transfers. The simplest model is a reservoir that has states at the energies \(E_1\) and \(E_2\), such as a metal weakly coupled to the bond. The coupling must be weak because it broadens the level: a Lorentzian half-width \(\Gamma\) adds a charged fraction of order \(\Gamma/\pi d\), which for \(\Gamma=10^{-4}\) eV is already comparable to or larger than the thermal value found above. The silicon bands have no states there, because both levels lie in the band gap. Transfers to and from the bands also exchange energy with the lattice vibrations, and their rates differ from those below, but in equilibrium they lead to the same ratios of the charge states. In the simple model the reservoir states are filled with probability \(f(E)=1/(1+e^{(E-\mu)/\tau})\). An empty bond captures a spin-up electron at the rate \(c\,f(E_1)\), because a filled reservoir state is needed. The electron returns at the rate \(c\,[1-f(E_1)]\), because an empty one is needed. The two flows cancel when

\[
\frac{p_\uparrow}{p_{\rm empty}}=\frac{f(E_1)}{1-f(E_1)}=e^{(\mu-E_1)/\tau}.
\]

The coefficient \(c\) has dropped out. Spin down gives the same ratio, so the two neutral states together have the factor 2 found above. The second electron enters at \(E_2\), and the same argument gives \(p_{\rm double}/p_\uparrow=e^{(\mu-E_2)/\tau}\). Multiplying the two ratios reproduces \(w_-/w_+\). In a numerical test, the steady state of these rate equations agreed with the weights for equal and for unequal coefficients.

This view shows when the result fails. If the coefficients are so small that even one transfer is unlikely during the time of interest, the bond most probably keeps the charge it had before, whatever the Fermi level. If the bond exchanges electrons with two reservoirs that have different Fermi levels, with coefficients \(c\) and \(c'\) and fillings \(f\) and \(f'\), the balance becomes

\[
\frac{p_\uparrow}{p_{\rm empty}}=\frac{c f+c'f'}{c(1-f)+c'(1-f')}
\]

when the first electron alone is considered. The coefficients no longer cancel, and the charge depends on how fast each reservoir supplies and removes electrons.

## Limiting cases

At low temperature, with the Fermi level between the two levels, both exponentials in \(r\) vanish and every bond is neutral. If the levels are held fixed while \(\tau\) grows far beyond all the energy differences, \(r\) tends to one. Half the bonds are then neutral, as they must be when two of four equally likely states are neutral.

With the Fermi level at \(E_1\), the first exponential is one and the second is negligible for the present \(U\). Then \(r\approx\tfrac12\) and two thirds of the bonds are neutral. A Fermi level between the two levels is thus not enough to guarantee 99.9 percent; it must also be several \(\tau\) away from both.

Finally, the sign of \(U\) matters. If the atoms relaxed so strongly that the second electron entered at a lower energy than the first, \(U\) would be negative. At the midpoint \(r=e^{|U|/2\tau}\) would exceed one, and fewer than half of the bonds would be neutral at every Fermi level. The neutrality found here rests on a repulsion that is positive and large compared with the thermal energy.

The main values used above are collected in the numerical output.

## Table of computed values

```
first level E1: 0.30 eV
second level E2: 0.80 eV
Fermi level mu: 0.56 eV
temperature: 300 K
thermal energy tau: 0.025852 eV
repulsion U: 0.50 eV
midpoint of levels: 0.55 eV
mu - E1: 0.26 eV
E2 - mu: 0.24 eV
(mu - E1)/tau: 10.0572
(E2 - mu)/tau: 9.2836
exp(-(mu - E1)/tau): 4.287e-05
exp(-(E2 - mu)/tau): 9.293e-05
weight, positive: 1.000
weight, neutral: 4.6649e+04
weight, negative: 2.168
charged-to-neutral ratio r: 6.790e-05
positive fraction: 2.144e-05
negative fraction: 4.646e-05
charged fraction: 6.790e-05
neutral fraction: 99.9932 percent
distance d to nearer level: 0.24 eV
bound exp(-d/tau) on charged fraction: 9.293e-05
mean charge per bond: -2.503e-05 e
greatest neutral fraction: 99.9937 percent
half-width of 99.9 percent window: 0.0893 eV
99.9 percent window, lower edge: 0.4607 eV
99.9 percent window, upper edge: 0.6393 eV
other convention, level shift tau ln 2: 0.0179 eV
other convention, ratio r: 1.358e-04
other convention, bound 2 exp(-d/tau): 1.859e-04
other convention, neutral: 99.9864 percent
other convention, window lower edge: 0.4787 eV
other convention, window upper edge: 0.6213 eV
```
